# Explicit Euler for Surface Uptake in a Logarithmic Vacancy Variable: test program

```python
"""
Result under test: for dx/dt = k(x,t)(1-x), explicit Euler applied to
y = -ln(1-x) keeps coverage x below 1 for every step if k is finite;
k >= 0 also makes x monotone and nonnegative.
Symbols: x coverage, v = 1-x vacancy, k adsorption rate per vacant site,
a = k at x=0, K precursor parameter in k = a/(1-(1-K)x),
exposure = a*time (dimensionless), step = a*h.
Example: rough parameters for a Pd(hfac)2 dose in atomic layer deposition.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import lambertw


def rate(x, K):
    """Rate per vacant site divided by its clean-surface value."""
    return 1.0 / (1.0 - (1.0 - K) * x)


def exact_coverage(exposure, K):
    """Coverage from the integrated precursor law, for 0 < K < 1."""
    r = (1.0 - K) / K
    exposure = np.asarray(exposure, dtype=float)
    return 1.0 - lambertw(r * np.exp(r - exposure / K)).real / r


def log_euler(step, n, K):
    """Return the values of y on the step grid, clean start."""
    y = np.zeros(n + 1)
    for i in range(n):
        y[i + 1] = y[i] + step / (K + (1.0 - K) * np.exp(-y[i]))
    return y


def plain_euler(step, n, K):
    """Return coverage on the step grid, clean start."""
    x = np.zeros(n + 1)
    for i in range(n):
        x[i + 1] = x[i] + step * (1.0 - x[i]) * rate(x[i], K)
    return x


# Inputs of the example
temperature = 473.0            # K
pressure_torr = 0.01
pulse = 0.2                    # s
site_density = 1.0             # nm^-2
s0 = 1.0e-3
K = 0.2
mass_u = 10 * 12.011 + 2 * 1.008 + 12 * 18.998 + 4 * 15.999 + 106.42
mass = mass_u * const.atomic_mass
kT = const.k * temperature
kT_eV = kT / const.e
flux = pressure_torr * const.torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18
a = s0 * flux / site_density
total = a * pulse
x_end = float(exact_coverage(total, K))

# Integrated law against direct integration of the rate equation
sol = solve_ivp(lambda t, x: (1 - x) * rate(x, K), (0, total), [0.0],
                rtol=1e-11, atol=1e-13)
assert abs(sol.y[0, -1] - x_end) < 1e-8
# y must equal the accumulated rate per vacant site
area = quad(lambda t: rate(float(exact_coverage(t, K)), K), 0, total,
            epsabs=1e-11, epsrel=1e-11)[0]
assert abs(area + np.log(1 - x_end)) < 1e-8
# Langmuir uptake: one log step is exact
lang = solve_ivp(lambda t, x: 1 - x, (0, total), [0.0],
                 rtol=1e-11, atol=1e-13).y[0, -1]
one_log_step = -np.expm1(-log_euler(total, 1, 1.0)[-1])
assert abs(lang - one_log_step) < 1e-8

# Bound for very different steps and precursor parameters; mpmath is used
# because double precision cannot hold the smallest vacancies
for K_test in (0.05, 0.2, 1.0, 3.0):
    for step in np.logspace(-3, 6, 19):
        y = log_euler(step, 40, K_test)
        assert np.all(np.diff(y) >= 0)
        assert mp.exp(-mp.mpf(float(y[-1]))) > 0
        y_limit = 40 * step * max(1.0, 1.0 / K_test)
        assert y[-1] <= y_limit * (1 + 1e-12)
vacancy_floor = np.exp(-total / K)
assert 1 - x_end >= vacancy_floor

# Plain Euler: long runs overshoot only above step = K
assert plain_euler(0.99 * K, 40, K).max() <= 1.0
assert plain_euler(1.01 * K, 12, K).max() > 1.0
h_safe = K / a
runaway = plain_euler(total, 5, K)
x_singular = 1 / (1 - K)
assert runaway[1] > x_singular and np.all(np.diff(runaway) > 0)

# Leading global errors of both schemes along the whole pulse
n_fine = 4000
d = total / n_fine
grid = np.linspace(0, total, n_fine + 1)
x_ref = exact_coverage(grid, K)
err_log = -np.expm1(-log_euler(d, n_fine, K)) - x_ref
err_plain = plain_euler(d, n_fine, K) - x_ref
g = rate(x_ref, K)
f = (1 - x_ref) * g
pred_log = -0.5 * d * f * np.log(g)
pred_plain = -0.5 * d * f * np.log(f)
for err, pred in ((err_log, pred_log), (err_plain, pred_plain)):
    assert np.max(np.abs(err - pred)) < 0.02 * np.max(np.abs(pred))
x_cross = (1 - 2 * K) / (1 - K) ** 2
start = n_fine // 10
err_sum = err_log + err_plain
assert err_sum[start] < 0 < err_sum[-1]
i_cross = start + int(np.argmax(err_sum[start:] > 0))
x_cross_run = x_ref[i_cross]
assert abs(x_cross_run - x_cross) < 3e-3

# Step for a wanted largest coverage error
target = 0.01
xs = np.linspace(0, x_end, 20001)
error_factor = np.max((1 - xs) * rate(xs, K) * np.log(rate(xs, K)))
n_target = int(np.ceil(total * error_factor / (2 * target)))


def largest_log_error(n):
    ref = exact_coverage(np.linspace(0, total, n + 1), K)
    return np.max(np.abs(-np.expm1(-log_euler(total / n, n, K)) - ref))


err_target = largest_log_error(n_target)
# the estimate is of first order, so the coarse run gets a wide tolerance
assert abs(err_target / target - 1) < 0.2
pred_ten = 0.5 * error_factor * total / (10 * n_target)
assert abs(largest_log_error(10 * n_target) / pred_ten - 1) < 0.03

# Rounding: smallest y for which 1-exp(-y) is stored as 1
low, high = 30.0, 45.0
for _ in range(60):
    mid = 0.5 * (low + high)
    if 1.0 - np.exp(-mid) == 1.0:
        high = mid
    else:
        low = mid
y_round = high
assert abs(y_round - 54 * np.log(2)) < 1e-6

# Negative net rate: adsorption and desorption constants 1, start 0.9, h=1
y_neg = -np.log(1 - 0.9) + 1.0 * (1.0 - 0.9 / (1 - 0.9))
x_neg = -np.expm1(-y_neg)
assert x_neg < 0

# K=0: in the quasi-steady reduced law, uptake is constant and the surface
# is full at exposure 1
y0, count0, x0_at_full = 0.0, 0, None
while y0 < 700:
    y0 += 0.1 * np.exp(y0)
    count0 += 1
    if count0 == 10:
        x0_at_full = -np.expm1(-y0)
assert x0_at_full < 1 and 10 < count0 < 20

# Full precursor model: physisorbed density n and coverage x
E_phys, prefactor = 0.6, 1e13
kd = prefactor * np.exp(-E_phys / kT_eV)
ka = s0 * kd / (1 - s0)
kd_filled = K * (ka + kd)


def full_model(t, z):
    n, x = z
    loss = (1 - x) * (ka + kd) + x * kd_filled
    return [flux - n * loss, n * ka * (1 - x) / site_density]


full = solve_ivp(full_model, (0, pulse), [0.0, 0.0], method="Radau",
                 rtol=1e-8, atol=1e-11)
assert full.success
reduction_error = abs(full.y[1, -1] - x_end)
assert reduction_error < 1e-5
n_phys = full.y[0].max()

# Neglected effects, each with rough assumed parameters; the depletion
# estimate is steady and leaves out the filling of an initially empty gas
# layer, which lowers the coverage further
gap, diffusivity = 0.01, 0.008       # m, m^2/s at about 1 Torr carrier gas
speed = np.sqrt(kT / (2 * np.pi * mass))
depletion = s0 * speed * gap / diffusivity
x_depl = float(exact_coverage(total / (1 + depletion), K))
rise = 0.01                          # s
exposure_rise = a * (pulse - rise * (1 - np.exp(-pulse / rise)))
x_rise = float(exact_coverage(exposure_rise, K))
y_rise = 0.0
for i in range(n_fine):
    opening = 1 - np.exp(-i * pulse / n_fine / rise)
    y_rise += d * opening * rate(-np.expm1(-y_rise), K)
assert abs(-np.expm1(-y_rise) - x_rise) < 1e-3
block = 0.1                          # extra sites blocked per molecule
x_block = float(exact_coverage(total * (1 + block), K)) / (1 + block)
sb = solve_ivp(lambda t, x: (1 - (1 + block) * x)
               * rate((1 + block) * x, K), (0, total), [0.0],
               rtol=1e-10, atol=1e-12)
assert abs(sb.y[0, -1] - x_block) < 1e-7
E_bound = 1.6
bound_loss = prefactor * np.exp(-E_bound / kT_eV) * pulse

print(f"Temperature: {temperature:.0f} K; pressure: {pressure_torr:.3f} Torr")
print(f"Pulse: {pulse:.2f} s; site density: {site_density:.1f} nm^-2")
print(f"Initial sticking s0: {s0:.4f}; precursor parameter K: {K:.2f}")
print(f"Molecular mass: {mass_u:.2f} u")
print(f"Impinging flux: {flux:.1f} nm^-2 s^-1")
print(f"Clean-surface rate a: {a:.4f} s^-1")
print(f"Pulse exposure a*t: {total:.4f} (dimensionless)")
print(f"Exact final coverage: {x_end:.5f}; y: {-np.log(1-x_end):.4f}")
print(f"Langmuir final coverage (K=1): {lang:.5f}")
print(f"Lower bound on vacancy, any log step: {vacancy_floor:.3e}")
print("Steps, h in ms, final coverage by log Euler, by plain Euler:")
for n in (1, 2, 4, 8, 16, 64):
    x_log = -np.expm1(-log_euler(total / n, n, K)[-1])
    x_plain = plain_euler(total / n, n, K)[-1]
    print(f"  {n:3d}  {1e3*pulse/n:8.3f}  {x_log:.5f}  {x_plain:.5f}")
print(f"Largest safe plain step K/a: {1e3*h_safe:.2f} ms")
print(f"Coverage where continued rate law is singular: {x_singular:.3f}")
print(f"Plain Euler, h = pulse, after 1 step: {runaway[1]:.4f}")
print(f"Plain Euler, h = pulse, after 5 steps: {runaway[5]:.4f}")
print(f"Final coverage error, {n_fine} steps, log: {err_log[-1]:.3e}")
print(f"  its leading formula: {pred_log[-1]:.3e}")
print(f"Final coverage error, {n_fine} steps, plain: {err_plain[-1]:.3e}")
print(f"  its leading formula: {pred_plain[-1]:.3e}")
print(f"Equal-error coverage, formula: {x_cross:.4f}")
print(f"Equal-error coverage, runs: {x_cross_run:.4f}")
print(f"Maximum of (f/a) ln(k/a): {error_factor:.4f} (dimensionless)")
print(f"Wanted largest coverage error: {target:.3f}")
print(f"Steps chosen: {n_target}; h: {1e3*pulse/n_target:.3f} ms")
print(f"Largest coverage error found: {err_target:.5f}")
print(f"y where 1-exp(-y) rounds to 1: {y_round:.4f}")
print(f"Coverage after log step with negative net rate: {x_neg:.2f}")
print(f"K=0, step 0.1, log coverage at exposure 1: {x0_at_full:.4f}")
print(f"K=0, steps until y exceeds 700: {count0}")
print(f"Physisorption energy: {E_phys:.2f} eV; prefactor {prefactor:.1e} s^-1")
print(f"Largest physisorbed density: {n_phys:.3e} nm^-2")
print(f"Coverage error of quasi-steady reduction: {reduction_error:.1e}")
print(f"Gas layer: {100*gap:.1f} cm; diffusivity: {1e4*diffusivity:.0f} cm^2/s")
print(f"Depletion ratio: {depletion:.4f}; steady estimate of coverage: {x_depl:.5f}")
print(f"Valve rise time: {1e3*rise:.0f} ms; final coverage: {x_rise:.5f}")
print(f"Extra sites blocked per molecule: {block:.2f}")
print(f"  adsorbed molecules per site at end: {x_block:.5f}")
print(f"Bound-species barrier: {E_bound:.2f} eV")
print(f"  fraction lost in one pulse: {bound_loss:.2e}")
print("no test failed")
```

Running it gives:

```
Temperature: 473 K; pressure: 0.010 Torr
Pulse: 0.20 s; site density: 1.0 nm^-2
Initial sticking s0: 0.0010; precursor parameter K: 0.20
Molecular mass: 520.52 u
Impinging flux: 7079.4 nm^-2 s^-1
Clean-surface rate a: 7.0794 s^-1
Pulse exposure a*t: 1.4159 (dimensionless)
Exact final coverage: 0.96070; y: 3.2366
Langmuir final coverage (K=1): 0.75729
Lower bound on vacancy, any log step: 8.423e-04
Steps, h in ms, final coverage by log Euler, by plain Euler:
    1   200.000  0.75729  1.41589
    2   100.000  0.85036  1.18474
    4    50.000  0.90711  1.02716
    8    25.000  0.93568  0.98865
   16    12.500  0.94888  0.97432
   64     3.125  0.95790  0.96405
Largest safe plain step K/a: 28.25 ms
Coverage where continued rate law is singular: 1.250
Plain Euler, h = pulse, after 1 step: 1.4159
Plain Euler, h = pulse, after 5 steps: 11.3804
Final coverage error, 4000 steps, log: -4.399e-05
  its leading formula: -4.398e-05
Final coverage error, 4000 steps, plain: 5.329e-05
  its leading formula: 5.329e-05
Equal-error coverage, formula: 0.9375
Equal-error coverage, runs: 0.9376
Maximum of (f/a) ln(k/a): 0.5734 (dimensionless)
Wanted largest coverage error: 0.010
Steps chosen: 41; h: 4.878 ms
Largest coverage error found: 0.00971
y where 1-exp(-y) rounds to 1: 37.4299
Coverage after log step with negative net rate: -297.10
K=0, step 0.1, log coverage at exposure 1: 0.8970
K=0, steps until y exceeds 700: 14
Physisorption energy: 0.60 eV; prefactor 1.0e+13 s^-1
Largest physisorbed density: 7.552e-03 nm^-2
Coverage error of quasi-steady reduction: 1.3e-06
Gas layer: 1.0 cm; diffusivity: 80 cm^2/s
Depletion ratio: 0.0433; steady estimate of coverage: 0.94956
Valve rise time: 10 ms; final coverage: 0.94700
Extra sites blocked per molecule: 0.10
  adsorbed molecules per site at end: 0.89014
Bound-species barrier: 1.60 eV
  fraction lost in one pulse: 1.79e-05
no test failed
```
